# Temperature of a Floating Probe Between Two Biased Contacts: a numerical check

```python
"""
Result under test: a probe that draws no charge and no heat current, coupled
equally and energy-independently to two contacts at temperature T and bias V,
has mu_p midway between the contacts and T_p^2 = T^2 + 3 (eV)^2 / (4 pi^2 kB^2).

Symbols: f_L, f_R, f_p  Fermi functions of left contact, right contact, probe
         v = eV/(kB T), t = T_p/T, mu = (mu_p - midpoint)/(kB T)
         x = (E - midpoint)/(kB T)
The example is a doped graphene island; some of its neglected effects are estimated.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import root, brentq
from scipy.special import expit

e, kB, h, hbar = const.e, const.k, const.h, const.hbar
x = np.linspace(-100.0, 100.0, 40001)
dx = x[1] - x[0]


def integral(values):
    return dx * (np.sum(values) - 0.5 * (values[0] + values[-1]))


def fermi(mu, t):
    return expit((mu - x) / t)


def solve_probe(v, w_left, w_right, w_probe=None):
    """Find (mu, t) from zero charge and heat current by quadrature."""
    if w_probe is None:
        w_probe = w_left + w_right
    incoming = w_left * fermi(v / 2, 1.0) + w_right * fermi(-v / 2, 1.0)

    def currents(unknowns):
        mu, log_t = unknowns
        flow = w_probe * fermi(mu, np.exp(log_t)) - incoming
        return [integral(flow), integral((x - mu) * flow)]

    answer = root(currents, [0.3, np.log(2.0)], tol=1e-11)
    assert np.max(np.abs(currents(answer.x))) < 1e-6
    return answer.x[0], np.exp(answer.x[1])


def t_formula(v, share_left=0.5):
    return np.sqrt(1 + 3 * share_left * (1 - share_left) * v**2 / np.pi**2)


# ---- example parameters (rough typical values for graphene) ----
T = 0.5                    # K, contacts and lattice
V = 0.5e-3                 # V
E_F = 0.1 * e              # J, from the Dirac point
v_F = 1.0e6                # m/s
sound = 2.0e4              # m/s, longitudinal acoustic
density = 7.6e-7           # kg/m^2
D = 20.0 * e               # J, unscreened deformation potential
side = 2.0e-6              # m
width = 200e-9             # m, each opening
contact_tau = 0.5          # mean transmission per mode
free_path = 1.0e-6         # m
gate_gap, gate_eps = 30e-9, 3.5
area = side**2
v = e * V / (kB * T)

# ---- the two energy integrals, at an arbitrary probe state ----
mu_test, t_test = 1.3, 2.2
difference = fermi(v / 2, 1.0) - fermi(mu_test, t_test)
shift = v / 2 - mu_test
assert abs(integral(difference) - shift) < 1e-7
heat_closed = shift**2 / 2 + np.pi**2 * (1 - t_test**2) / 6
assert abs(integral((x - mu_test) * difference) - heat_closed) < 1e-5

# ---- main result, with a three-terminal scattering matrix ----
# Terminals are ordered left, right, probe; direct left-right path is open.
star = 2 / 3 * np.ones((3, 3)) - np.eye(3)
assert np.allclose(star @ star.T, np.eye(3))
P_star = star**2
bias_rows = []
for bias in (0.1e-3, 0.25e-3, 0.5e-3):
    v_b = e * bias / (kB * T)
    mu_b, t_b = solve_probe(v_b, P_star[2, 0], P_star[2, 1],
                            1 - P_star[2, 2])
    assert abs(mu_b) < 1e-6 and abs(t_b - t_formula(v_b)) < 1e-6
    bias_rows.append((bias, t_b * T, t_formula(v_b) * T))

# ---- unequal couplings without time-reversal symmetry ----
cycle = np.roll(np.eye(3), 1, axis=0) * np.exp(0.4j)
S = expm(0.5j * (cycle + cycle.conj().T))
P = np.abs(S)**2
assert abs(P[2, 0] - P[0, 2]) > 0.05
mu_u, t_u = solve_probe(v, P[2, 0], P[2, 1], 1 - P[2, 2])
share = P[2, 0] / (P[2, 0] + P[2, 1])
assert abs(mu_u - (share - 0.5) * v) < 1e-6
assert abs(t_u - t_formula(v, share)) < 1e-6

# ---- equal energy-dependent couplings: linear harmless, quadratic not ----
linear = 1 + 0.009 * x
mu_lin, t_lin = solve_probe(v, linear, linear)
assert abs(mu_lin) < 1e-5 and abs(t_lin - t_formula(v)) < 1e-5
quadratic = 1 + 0.01 * x**2
mu_quad, t_quad = solve_probe(v, quadratic, quadratic)
assert abs(t_quad / t_formula(v) - 1) > 0.03

# ---- electrons that leave before colliding: double-step distribution ----
double_step = 0.5 * (fermi(v / 2, 1.0) + fermi(-v / 2, 1.0))
thermal = fermi(0.0, t_formula(v))
assert abs(integral(x * (double_step - thermal))) < 1e-6
t_noise = integral(double_step * (1 - double_step))
assert abs(t_noise - (2 + v / np.tanh(v / 2)) / 4) < 1e-7
assert abs(integral(thermal * (1 - thermal)) - t_formula(v)) < 1e-7

# ---- phonon cooling: low-temperature law against the golden rule ----
Sigma = (np.pi**2 * D**2 * E_F * kB**4
         / (15 * density * hbar**5 * v_F**3 * sound**3))


def emitted_power(temp):
    """Power per area into a lattice at 0 K, with full kinematics."""
    nodes, weights = np.polynomial.legendre.leggauss(80)
    y_nodes, y_weights = 15 * (nodes + 1), 15 * weights
    z = np.linspace(-70, 40, 2201)
    k = (E_F + z * kB * temp) / (hbar * v_F)
    total = 0.0
    for y, weight in zip(y_nodes, y_weights):
        q = y * kB * temp / (hbar * sound)
        k_high = k + sound * q / v_F
        cosine = (k_high**2 - k**2 - q**2) / (2 * k * q)
        sine = np.sqrt(1 - cosine**2)
        overlap = (1 + (k**2 + k_high**2 - q**2) / (2 * k * k_high)) / 2
        angular = 2 * k_high / (hbar * v_F * k * q * sine)
        occupied = expit(-(z + y)) * expit(z)
        states = np.sum(k * angular * overlap * occupied) * (z[1] - z[0])
        states *= kB * temp / (hbar * v_F) / (2 * np.pi)**2
        coupling = D**2 * hbar * q / (2 * density * sound)
        rate = 4 * 2 * np.pi / hbar * coupling * states
        dq = weight * kB * temp / (hbar * sound)
        total += q * dq / (2 * np.pi) * hbar * sound * q * rate
    return total


golden = emitted_power(T)
assert abs(golden / (Sigma * T**4) - 1) < 5e-3   # small (q/k_F)^2 terms

# ---- example: ideal value and estimates of some neglected effects ----
T_p = T * t_formula(v)
k_F = E_F / (hbar * v_F)
modes = k_F * width / np.pi
G = 4 * e**2 / h * modes * contact_tau
lorenz = np.pi**2 * kB**2 / (3 * e**2)
heating = G * V**2 / 4
loss = Sigma * area * (T_p**4 - T**4)


def balance(temp):
    return (heating - G * lorenz * (temp**2 - T**2)
            - Sigma * area * (temp**4 - T**4))


T_cooled = brentq(balance, T, 2 * T_p)

step_shifts = []
for x_step in np.arange(-10.0, 10.5, 1.0):
    coupling_step = np.floor(modes) + np.heaviside(x - x_step, 0.5)
    step_shifts.append(solve_probe(v, coupling_step, coupling_step)[1]
                       / t_formula(v) - 1)
worst_step = np.max(np.abs(step_shifts))

mu_asym, t_asym = solve_probe(v, 0.55, 0.45)
states_per_energy = 2 * E_F / (np.pi * (hbar * v_F)**2) * area
dwell = e**2 * states_per_energy / (2 * G)
collision = hbar * E_F / (kB * T_p)**2
capacitance = const.epsilon_0 * gate_eps * area / gate_gap
charging = e**2 / (2 * capacitance)
phonon_q = kB * T_p / (hbar * sound)

print("INPUTS")
print(f"contact temperature T = {T:.2f} K")
print(f"bias V = {V*1e3:.2f} mV")
print(f"Fermi energy = {E_F/e:.2f} eV")
print(f"Fermi velocity = {v_F:.1e} m/s")
print(f"sound velocity = {sound:.1e} m/s")
print(f"sheet mass density = {density:.1e} kg/m^2")
print(f"deformation potential = {D/e:.0f} eV")
print(f"island side = {side*1e6:.1f} um")
print(f"opening width = {width*1e9:.0f} nm")
print(f"transmission per mode = {contact_tau:.2f}")
print(f"mean free path = {free_path*1e6:.1f} um")
print(f"gate gap = {gate_gap*1e9:.0f} nm, permittivity = {gate_eps:.1f}")
print("IDEAL PROBE")
print(f"eV/kB = {e*V/kB:.4f} K")
print(f"eV/(kB T) = {v:.3f}")
print(f"3(eV)^2/(4 pi^2 kB^2) = {T_p**2 - T**2:.4f} K^2")
print(f"T_p = {T_p:.4f} K")
print(f"kB T_p = {kB*T_p/e*1e3:.4f} meV")
print(f"cold-contact limit of T_p = {np.sqrt(3)/(2*np.pi)*e*V/kB:.4f} K")
for bias, solved, formula in bias_rows:
    print(f"V = {bias*1e3:.2f} mV: T_p solved {solved:.5f} K,"
          f" formula {formula:.5f} K")
print("COUPLING TESTS")
print(f"one-way probabilities L to p, p to L = {P[2,0]:.4f}, {P[0,2]:.4f}")
print(f"left share = {share:.4f}, T_p solved = {t_u*T:.5f} K,"
      f" formula = {t_formula(v, share)*T:.5f} K")
print(f"linear coupling 1+0.009x: T_p = {t_lin*T:.5f} K")
print(f"quadratic coupling 1+0.01x^2: T_p = {t_quad*T:.4f} K")
print("NEGLECTED EFFECTS IN THE ISLAND")
print(f"modes per spin and valley = {modes:.2f}")
print(f"conductance of one contact G = {G*1e3:.4f} mS")
print(f"G h/e^2 = {G*h/e**2:.1f}")
print(f"heating G V^2/4 = {heating*1e12:.2f} pW")
print(f"phonon constant Sigma = {Sigma*1e3:.2f} mW/(m^2 K^4)")
print(f"golden rule / low-T law at T = {golden/(Sigma*T**4):.5f}")
print(f"phonon loss at ideal T_p, low-T law without screening = {loss*1e12:.3f} pW")
print(f"T_p with phonon loss = {T_cooled:.4f} K")
print(f"change of T_p by phonons = {100*(T_cooled/T_p-1):.2f} %")
print(f"phonon wave number x mean free path = {phonon_q*free_path:.1f}")
print(f"largest sampled change, mode opening in both contacts together = {100*worst_step:.2f} %")
print(f"contact shares 0.55/0.45: T_p = {t_asym*T:.4f} K")
print(f"same: mu_p - midpoint = {mu_asym*kB*T/e*1e6:.2f} ueV")
print(f"dwell time = {dwell*1e12:.1f} ps")
print(f"bare collision time, without the logarithm and disorder that shorten it = {collision*1e12:.0f} ps")
print(f"local noise temperature without collisions = {t_noise*T:.4f} K")
print(f"noise temperature / T_p - 1 = {100*(t_noise*T/T_p-1):.2f} %")
print(f"gate capacitance = {capacitance*1e15:.2f} fF")
print(f"charging energy / kB = {charging/kB:.3f} K")
print("all good")
```

Printed output:

```
INPUTS
contact temperature T = 0.50 K
bias V = 0.50 mV
Fermi energy = 0.10 eV
Fermi velocity = 1.0e+06 m/s
sound velocity = 2.0e+04 m/s
sheet mass density = 7.6e-07 kg/m^2
deformation potential = 20 eV
island side = 2.0 um
opening width = 200 nm
transmission per mode = 0.50
mean free path = 1.0 um
gate gap = 30 nm, permittivity = 3.5
IDEAL PROBE
eV/kB = 5.8023 K
eV/(kB T) = 11.605
3(eV)^2/(4 pi^2 kB^2) = 2.5583 K^2
T_p = 1.6758 K
kB T_p = 0.1444 meV
cold-contact limit of T_p = 1.5995 K
V = 0.10 mV: T_p solved 0.59358 K, formula 0.59358 K
V = 0.25 mV: T_p solved 0.94318 K, formula 0.94318 K
V = 0.50 mV: T_p solved 1.67581 K, formula 1.67581 K
COUPLING TESTS
one-way probabilities L to p, p to L = 0.1109, 0.3033
left share = 0.2677, T_p solved = 1.50200 K, formula = 1.50200 K
linear coupling 1+0.009x: T_p = 1.67581 K
quadratic coupling 1+0.01x^2: T_p = 1.4788 K
NEGLECTED EFFECTS IN THE ISLAND
modes per spin and valley = 9.67
conductance of one contact G = 0.7494 mS
G h/e^2 = 19.3
heating G V^2/4 = 46.84 pW
phonon constant Sigma = 49.60 mW/(m^2 K^4)
golden rule / low-T law at T = 0.99911
phonon loss at ideal T_p, low-T law without screening = 1.552 pW
T_p with phonon loss = 1.6518 K
change of T_p by phonons = -1.43 %
phonon wave number x mean free path = 11.0
largest sampled change, mode opening in both contacts together = 0.87 %
contact shares 0.55/0.45: T_p = 1.6682 K
same: mu_p - midpoint = 25.00 ueV
dwell time = 62.8 ps
bare collision time, without the logarithm and disorder that shorten it = 3156 ps
local noise temperature without collisions = 1.7006 K
noise temperature / T_p - 1 = 1.48 %
gate capacitance = 4.13 fF
charging energy / kB = 0.225 K
all good
```
